# The Lifshitz transition in three dimensions: grand potential and thermopower: a program that tests the result

```python
"""Lifshitz transition in three dimensions.
Result under test: with z = mu - E_c the grand potential per volume contains
   Omega_sing = -q (4/15) A |z|^(5/2)   on one side (s*z > 0) only,
q = +1 for a pocket, -1 for a neck; s = side where the pocket exists or the
neck is broken; A = sqrt(2 |m1 m2 m3|)/(pi^2 hbar^3), both spins included, in
the form sqrt(2)*sqrt(|m1 m2 m3|)/(pi^2 hbar^3).
Leading thermopower anomaly close to the transition, for sharp levels and weak
(Born) pointlike elastic impurities, background density of states g0:
   S_an = q s (k/e) (A sqrt(kT)/g0) Phi(s z/kT).
Lattice tests use hbar = a = 1 and the band
   E(k) = -2 cos kx - 2 cos ky - cos kz   (energies in units of t).
"""
import numpy as np
from numpy.polynomial.chebyshev import Chebyshev
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import j0, ellipk, gamma, zeta

pi = np.pi


def gauss(lo, hi, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


# ---- grand potential of the lattice from its definition -------------------
# -(mu-E)_+ is written with |x| = (2/pi) int (1-cos(x s))/s^2 ds, and the
# zone average of cos(E s) is a product of Bessel functions.
S_MAX = 8000
unit_x, unit_w = gauss(0.0, 1.0, 16)
s_nodes = (np.arange(S_MAX)[:, None] + unit_x[None, :]).ravel()
s_weights = np.tile(unit_w, S_MAX) / s_nodes**2
zone_average = j0(2 * s_nodes)**2 * j0(s_nodes)


def omega_lattice(mu, kT=0.0):
    factor = zone_average
    if kT > 0:
        arg = np.minimum(pi * kT * s_nodes, 600.0)
        factor = zone_average * arg / np.sinh(arg)
    integral = np.sum(s_weights * (1 - np.cos(mu * s_nodes) * factor))
    return 2 * (-mu / 2 - (integral + 1 / S_MAX) / pi)


def omega_many(mus):
    return np.array([omega_lattice(m) for m in np.atleast_1d(mus)])


def continued(func, centre, side):
    """Analytic continuation from the regular side of a critical energy."""
    return Chebyshev.interpolate(func, 10,
                                 domain=sorted([centre, centre - side]))


# masses at every critical point: |m| = 1/2, 1/2, 1
A_lat = np.sqrt(2) * np.sqrt(0.5 * 0.5 * 1.0) / pi**2
print("LATTICE TESTS (energies in units of t)")
print(f"A for one critical point = {A_lat:.5f} t^-3/2 per cell")
cases = [("minimum, pocket", -5.0, +1, +1), ("saddle, neck   ", -3.0, -1, -1),
         ("saddle, neck   ", +3.0, +1, -1), ("maximum, pocket", +5.0, -1, +1)]
for name, E_c, side, q in cases:
    background = continued(omega_many, E_c, side)
    depth = np.array([0.05, 0.10])
    mus = E_c + side * depth
    singular = omega_many(mus) - background(mus)
    ratio = singular / (-q * 4 / 15 * A_lat * depth**2.5)
    exponent = np.log2(singular[1] / singular[0])
    limit = 2 * ratio[0] - ratio[1]
    print(f"{name} E_c={E_c:+.0f}: Omega_sing(0.1)={singular[1]:+.3e} t,"
          f" exponent {exponent:.3f}, ratio to law at z->0 {limit:.4f}")
    assert abs(exponent - 2.5) < 0.015
    assert abs(limit - 1) < 3e-3

# ---- thermal rounding of the neck term ------------------------------------


def F_round(y):
    upper = max(y, 0) + 45
    t_root, w = gauss(0.0, np.sqrt(upper), 200)
    t = t_root**2
    return 2.5 * np.sum(w * 2 * t_root * t**1.5 / (np.exp(t - y) + 1))


F_zero = gamma(3.5) * (1 - 2**-1.5) * zeta(2.5)
assert abs(F_round(0.0) / F_zero - 1) < 1e-8
neck_background = continued(omega_many, -3.0, -1)
kT_lat = 0.01
x_th, w_th = gauss(-25.0, 25.0, 200)
w_th = w_th / (4 * np.cosh(x_th / 2)**2)
worst = 0.0
for y in (-2.0, 0.0, 2.0):
    mu = -3.0 + y * kT_lat
    smooth = np.sum(w_th * neck_background(mu + kT_lat * x_th))
    smooth /= np.sum(w_th)
    found = omega_lattice(mu, kT_lat) - smooth
    law = 4 / 15 * A_lat * kT_lat**2.5 * F_round(-y)
    worst = max(worst, abs(found / law - 1))
print(f"neck at kT=0.01 t: largest deviation from rounded law {worst:.2e}")
assert worst < 0.02

# ---- density of states g and velocity sum K near the neck -----------------


def dos_and_K(energies):
    """g(E) and K(E) = sum of v_z^2 delta(E-E_k), valid for -5 < E < -1."""
    E = np.atleast_1d(energies)[:, None]
    k_top = np.arccos(np.clip(-4 - E, -1, 1))
    u, w = gauss(0.0, 1.0, 80)
    k = k_top * u
    planar = ellipk(np.clip(1 - (E + np.cos(k))**2 / 16, 0, None))
    weight = 2 * w * k_top / pi * planar / (2 * pi**2)
    return weight.sum(axis=1), (weight * np.sin(k)**2).sum(axis=1)


g_smooth = continued(lambda e: dos_and_K(e)[0], -3.0, -1)
K_smooth = continued(lambda e: dos_and_K(e)[1], -3.0, -1)
sigma_smooth = continued(lambda e: dos_and_K(e)[1] / dos_and_K(e)[0], -3.0, -1)
d = 0.01
g_here, K_here = dos_and_K(-3.0 - d)
ratio_g = (g_here[0] - g_smooth(-3.0 - d)) / (-A_lat * np.sqrt(d))
# axial inverse mass is -1 and the singular number is +(2/3) A |z|^(3/2)
ratio_K = (K_here[0] - K_smooth(-3.0 - d)) / (-2 / 3 * A_lat * d**1.5)
print(f"neck, |z|=0.01 t: ratio to law, g_sing {ratio_g:.4f},"
      f" K_sing {ratio_K:.4f}")
assert abs(ratio_g - 1) < 0.01 and abs(ratio_K - 1) < 0.02

# ---- thermopower function and its limits ----------------------------------


def Phi(y):
    u, w = gauss(0.0, np.sqrt(40 + y), 200)
    x = u**2 - y
    return np.sum(w * 2 * u**2 * x / (4 * np.cosh(x / 2)**2))


assert abs(Phi(30.0) / (pi**2 / (6 * np.sqrt(30.0))) - 1) < 0.01
assert abs(Phi(-8.0) / (np.exp(-8.0) * (8 * gamma(1.5) + gamma(2.5))) - 1) < 0.01
peak = minimize_scalar(lambda y: -Phi(y), bounds=(-2, 6), method="bounded",
                       options={"xatol": 1e-8})
y_peak, Phi_peak = peak.x, -peak.fun


def seebeck(x, w, sigma):
    """Thermopower in units of k/e for carriers of charge -e."""
    w = w / (4 * np.cosh(x / 2)**2)
    return -np.sum(w * x * sigma) / np.sum(w * sigma)


def lattice_anomaly(y, kT):
    x0 = -y                                   # x at the critical energy
    u, wu = gauss(0.0, np.sqrt(x0 + 35), 160)
    xr, wr = gauss(x0, 35.0, 160)
    x = np.concatenate([x0 - u**2, xr])
    w = np.concatenate([2 * u * wu, wr])
    E = -3.0 + kT * (x - x0)
    g, K = dos_and_K(E)
    return seebeck(x, w, K / g) - seebeck(x, w, sigma_smooth(E))


g0_lat = dos_and_K(-3.0)[0][0]
errors = []
for kT in (1e-3, 1e-4):
    scale = A_lat * np.sqrt(kT) / g0_lat
    dev = [abs(lattice_anomaly(y, kT) / scale - Phi(-y))
           for y in np.linspace(-8, 4, 25)]
    errors.append(max(dev) / Phi_peak)
    print(f"neck thermopower along its axis, kT={kT:.0e} t: largest error / peak"
          f" = {errors[-1]:.4f}")
assert errors[1] < 0.02 and errors[0] > 2 * errors[1]
print(f"Phi: peak {Phi_peak:.4f} at y = {y_peak:.3f}; Phi(0) = {Phi(0.0):.4f}")
print(f"F(0) = {F_zero:.4f}")

# ---- worked example: assumed pocket in a tantalum-like background ---------
dos_atom, vol_atom = 1.3, 0.018      # 1/eV per atom, nm^3 (rough)
v_F, debye, electrons = 5e5, 240.0, 5   # m/s, K, per atom (rough)
rho0, rho_room = 0.1, 13.0           # microohm cm (chosen; rough)
mass, T, z_ex = 1.0, 10.0, 0.010     # free-electron masses, K, eV (chosen)
e, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e
g0 = dos_atom / vol_atom
A = np.sqrt(2) * (mass * m0)**1.5 / (pi**2 * hbar**3) * e**1.5 * 1e-27
kT = kB * T / e
a = A / g0
to_SI = e * 1e27                     # eV/nm^3 to J/m^3
print("EXAMPLE (background roughly tantalum, pocket assumed)")
print(f"inputs: {dos_atom} states/eV/atom, {vol_atom} nm^3/atom,"
      f" v_F {v_F:.0e} m/s")
print(f"inputs: Debye {debye:.0f} K, {electrons} electrons/atom,"
      f" room resistivity {rho_room} uohm cm")
print(f"inputs: residual resistivity {rho0} uohm cm, pocket mass {mass} m_e,"
      f" T {T:.0f} K")
print(f"g0 = {g0:.1f} /(eV nm^3); A = {A:.3f} eV^-3/2 nm^-3;"
      f" A/g0 = {a:.4f} eV^-1/2")
om = -4 / 15 * A * z_ex**2.5
print(f"Omega_sing at z = {1e3*z_ex:.0f} meV, T=0: {om:.3e} eV/nm^3"
      f" = {om*to_SI:.0f} J/m^3")
print(f"relative change of g at that z: {100*a*np.sqrt(z_ex):.2f} %")
om_T = -4 / 15 * A * kT**2.5 * F_zero
print(f"kT = {1e3*kT:.4f} meV; rounded term at z=0: {om_T:.3e} eV/nm^3")
S_unit = kB / e * 1e6
S_peak = S_unit * a * np.sqrt(kT) * Phi_peak
print(f"k/e = {S_unit:.3f} uV/K; A sqrt(kT)/g0 = {a*np.sqrt(kT):.5f}")
print(f"thermopower peak {S_peak:+.4f} uV/K at z = {1e3*y_peak*kT:.3f} meV")
S_z = S_unit * a * np.sqrt(kT) * Phi(z_ex / kT)
S_mirror = S_unit * a * np.sqrt(kT) * Phi(-z_ex / kT)
print(f"sharp-level anomaly at z = +{1e3*z_ex:.0f} meV: {S_z:.4f} uV/K;"
      f" at -{1e3*z_ex:.0f} meV: {S_mirror:.1e} uV/K")

# fixed density: energy difference against the grand-potential term
z_small = 1e-4
n = z_small + 2 / 3 * a * z_small**1.5           # divided by g0
energy = quad(lambda E: E * (1 + a * np.sqrt(E)), 0, z_small,
              epsabs=0, epsrel=1e-12)[0]
fixed_n = (energy - n**2 / 2) / (-4 / 15 * a * n**2.5)
print(f"fixed density, z = 0.1 meV: energy change / Omega term = {fixed_n:.5f}")
assert abs(fixed_n - 1) < 3e-3

# neglected effects
tau = 1 / (rho0 * 1e-8 * e**2 * (g0 * 1e27 / e) * v_F**2 / 3)
width = hbar / (2 * tau) / e
x_b = np.linspace(-40, 40, 8001)
w_b = (x_b[1] - x_b[0]) / (4 * np.cosh(x_b / 2)**2)


def Phi_broad(y, width_over_kT):
    return np.sum(w_b * x_b * np.sqrt(x_b + y + 1j * width_over_kT).real)


def broad_peak(width_over_kT):
    res = minimize_scalar(lambda y: -Phi_broad(y, width_over_kT),
                          bounds=(-2, 15), method="bounded")
    return -res.fun


print("NEGLECTED EFFECTS")
print(f"impurity time {tau:.2e} s; level half-width {1e3*width:.3f} meV"
      f" = {width/kT:.3f} kT")
for factor in (1, 10):
    part = broad_peak(factor * width / kT) / Phi_peak
    print(f"peak kept with broadening at {factor*rho0:.1f} uohm cm:"
          f" {100*part:.1f} %")
    assert part < 1

u, wu = gauss(0.0, np.sqrt(40 + y_peak), 200)
xl, wl = gauss(-40.0, -y_peak, 200)
x_all = np.concatenate([xl, u**2 - y_peak])
w_all = np.concatenate([wl, 2 * u * wu])
E_pocket = np.concatenate([np.zeros_like(xl), kT * u**2])
mv2 = mass * m0 * v_F**2 / e
sigma = (1 + 2 * a * E_pocket**1.5 / mv2) / (1 + a * np.sqrt(E_pocket))
S_full = S_unit * seebeck(x_all, w_all, sigma)
print(f"with pocket conduction and all orders in A/g0: {S_full:+.4f} uV/K")
assert abs(S_full / S_peak - 1) < 0.05


def bloch_gruneisen(temp):
    J5 = quad(lambda x: x**5 / (np.expm1(x) * -np.expm1(-x)),
              0, debye / temp)[0]
    return (temp / debye)**5 * J5


rho_ph = rho_room * bloch_gruneisen(T) / bloch_gruneisen(293.0)
print(f"phonon resistivity at {T:.0f} K (Bloch-Gruneisen): {rho_ph:.1e} uohm cm"
      f" = {100*rho_ph/rho0:.2f} % of residual")
drag = S_unit * 12 * pi**4 / 5 * (T / debye)**3 / (3 * electrons)
print(f"phonon-drag rough ceiling C_ph/(3 n e): {drag:.3f} uV/K")
mott = S_unit * pi**2 / 3 * kT / 1.0
print(f"smooth diffusion scale for d ln(sigma)/dE = 1/eV: {mott:.3f} uV/K")
print("checks complete")
```

It prints:

```
LATTICE TESTS (energies in units of t)
A for one critical point = 0.07164 t^-3/2 per cell
minimum, pocket E_c=-5: Omega_sing(0.1)=-6.085e-05 t, exponent 2.505, ratio to law at z->0 1.0000
saddle, neck    E_c=-3: Omega_sing(0.1)=+6.042e-05 t, exponent 2.500, ratio to law at z->0 1.0000
saddle, neck    E_c=+3: Omega_sing(0.1)=+6.042e-05 t, exponent 2.500, ratio to law at z->0 1.0000
maximum, pocket E_c=+5: Omega_sing(0.1)=-6.085e-05 t, exponent 2.505, ratio to law at z->0 1.0000
neck at kT=0.01 t: largest deviation from rounded law 1.52e-05
neck, |z|=0.01 t: ratio to law, g_sing 1.0000, K_sing 0.9980
neck thermopower along its axis, kT=1e-03 t: largest error / peak = 0.0086
neck thermopower along its axis, kT=1e-04 t: largest error / peak = 0.0039
Phi: peak 1.1935 at y = 1.312; Phi(0) = 1.0171
F(0) = 2.8820
EXAMPLE (background roughly tantalum, pocket assumed)
inputs: 1.3 states/eV/atom, 0.018 nm^3/atom, v_F 5e+05 m/s
inputs: Debye 240 K, 5 electrons/atom, room resistivity 13.0 uohm cm
inputs: residual resistivity 0.1 uohm cm, pocket mass 1.0 m_e, T 10 K
g0 = 72.2 /(eV nm^3); A = 6.812 eV^-3/2 nm^-3; A/g0 = 0.0943 eV^-1/2
Omega_sing at z = 10 meV, T=0: -1.817e-05 eV/nm^3 = -2910 J/m^3
relative change of g at that z: 0.94 %
kT = 0.8617 meV; rounded term at z=0: -1.141e-07 eV/nm^3
k/e = 86.173 uV/K; A sqrt(kT)/g0 = 0.00277
thermopower peak +0.2848 uV/K at z = 1.130 meV
sharp-level anomaly at z = +10 meV: 0.1169 uV/K; at -10 meV: 2.5e-05 uV/K
fixed density, z = 0.1 meV: energy change / Omega term = 0.99921
NEGLECTED EFFECTS
impurity time 1.04e-12 s; level half-width 0.317 meV = 0.368 kT
peak kept with broadening at 0.1 uohm cm: 91.0 %
peak kept with broadening at 1.0 uohm cm: 54.0 %
with pocket conduction and all orders in A/g0: +0.2825 uV/K
phonon resistivity at 10 K (Bloch-Gruneisen): 6.9e-04 uohm cm = 0.69 % of residual
phonon-drag rough ceiling C_ph/(3 n e): 0.097 uV/K
smooth diffusion scale for d ln(sigma)/dE = 1/eV: 0.244 uV/K
checks complete
```
